# Quadrature error of the regularised Lagrange-Laguerre mesh for Coulomb levels: a numerical check

```python
# Regularised Lagrange-Laguerre mesh for the radial hydrogenic problem (atomic units).
# r = h x, x_i zeros of L_N, lam_i = w_i exp(x_i), v_j = (-1)^j / sqrt(x_j),
# f_j = v_j x L_N(x) exp(-x/2)/(x - x_j), H = [-d2/dx2 + l(l+1)/x^2]/(2h^2) - Z/(h x).
# Under test: <1/x>, <1/x^2> are exactly diagonal; S = I + v v^T; T = TG - v v^T/4;
# E_n exact for h = n/2Z, N >= n; residual (H-E)phi = exp(-x/2) L_N (a/x + b);
# leading 1s errors at large N: mesh -C N^2 q^(2N-1), variational +C N(N+1) q^(2N),
# C = 4 k^4 (1-q)^4/h^2, k = Z h/n, q = (k-1/2)/(k+1/2);
# the unregularised alpha=2 mesh has 1s error 8 Z^4 h^2/((N+1)(N+2)) to first order.
import numpy as np, sympy as sp, mpmath as mp
from math import factorial
from scipy.special import roots_laguerre, roots_genlaguerre, roots_legendre
from scipy.special import eval_laguerre, eval_genlaguerre
from scipy.linalg import eigh, eigvalsh
from scipy.constants import physical_constants as pc
EH = pc['Hartree energy in eV'][0]
A0 = pc['Bohr radius'][0] * 1e10
Z = 1.0

def mesh(N):
    x, w = roots_laguerre(N)
    return x, w * np.exp(x), (-1.0) ** np.arange(1, N + 1) / np.sqrt(x)

def kinetic_gauss(N):
    x, _, v = mesh(N)
    d = x[:, None] - x[None, :] + np.eye(N)
    T = np.outer(v, v) * (x[:, None] + x[None, :]) / d ** 2
    np.fill_diagonal(T, (4 + (4 * N + 2) * x - x ** 2) / (12 * x ** 2))
    return T

def h_mesh(N, h, l):
    x = mesh(N)[0]
    return (kinetic_gauss(N) + np.diag(l * (l + 1) / x ** 2)) / (2 * h * h) - np.diag(Z / (h * x))

def basis(N, t, derivs=True):
    x, _, v = mesh(N)
    F, F1, F2 = [], [], []
    for j in range(N):
        d = t[None, :] - np.delete(x, j)[:, None]
        f = v[j] * (-1) ** N / factorial(N) * np.prod(d, 0) * t * np.exp(-t / 2)
        F.append(f)
        if derivs:
            u = 1 / t - 0.5 + np.sum(1 / d, 0)
            F1.append(f * u)
            F2.append(f * (u * u - 1 / t ** 2 - np.sum(1 / d ** 2, 0)))
    return np.array(F), np.array(F1), np.array(F2)

tg, wg = roots_legendre(400)          # independent quadrature on [0,150]
tg, wg = 75 * (tg + 1), 75 * wg

# differential equation of g = x L_N exp(-x/2)
X = sp.symbols('x', positive=True)
for n in (0, 3, 4):
    g = X * sp.laguerre(n, X) * sp.exp(-X / 2)
    Q = sp.Rational(2 * n + 1, 2) / X + 1 / X ** 2 - sp.Rational(1, 4)
    assert sp.expand((g.diff(X, 2) - g.diff(X) / X + Q * g) * sp.exp(X / 2)) == 0

N, h = 10, 0.5 / A0
x, lam, v = mesh(N)
TG = kinetic_gauss(N)
assert np.allclose(basis(N, x, False)[0] * np.sqrt(lam), np.eye(N), atol=1e-10)
assert abs(v @ v - N) < 1e-10
mp.mp.dps = 30
for j in range(N):                     # collocation definition of TG
    oth = [mp.mpf(float(a)) for a in np.delete(x, j)]
    fj = lambda t: t * mp.exp(-t / 2) * mp.fprod([t - a for a in oth])
    for i in range(N):
        val = -float(mp.diff(fj, mp.mpf(float(x[i])), 2)) * v[j] * (-1) ** N / factorial(N)
        assert abs(val * np.sqrt(lam[i]) - TG[i, j]) < 1e-9
F, F1, _ = basis(N, tg)
S, T = (F * wg) @ F.T, (F1 * wg) @ F1.T
V1, V2 = (F * wg / tg) @ F.T, (F * wg / tg ** 2) @ F.T
vv = np.outer(v, v)
devs = [abs(V1 - np.diag(1 / x)).max(), abs(V2 - np.diag(1 / x ** 2)).max(),
        abs(S - np.eye(N) - vv).max(), abs(T - TG + vv / 4).max()]
assert max(devs) < 1e-9
assert abs(S - np.eye(N)).max() > 1    # the overlap is far from Gauss-exact

def e_var(hh, l):
    return eigvalsh((T + l * (l + 1) * V2) / (2 * hh * hh) - Z * V1 / hh, S)

# exactness at h = n/(2Z)
for l in range(3):
    for M in (3, 4, 9):
        assert abs(eigvalsh(h_mesh(M, 1.5, l)) + 1 / 18).min() < 1e-12
assert abs(eigvalsh(h_mesh(2, 1.5, 0)) + 1 / 18).min() > 1e-4
# inertia and ordering
for hh in (h, 2.3):
    for l in range(3):
        mg = eigvalsh(h_mesh(N, hh, l)) + 1 / (8 * hh * hh)
        mv = e_var(hh, l) + 1 / (8 * hh * hh)
        assert np.all(np.sign(mg) == np.sign(mv)) and np.all(abs(mg) >= abs(mv) - 1e-10)
        if l == 0:
            assert np.sum(mg < 0) == int(2 * Z * hh)
# residual and exact error identity
tp = np.array([0.05, 0.9, 2.5, 5.0, 9.5, 15.0])
for l in range(3):
    M, hh = 5, 0.7
    xm, _, vm = mesh(M)
    e, c = eigh(h_mesh(M, hh, l)); e, c = e[0], c[:, 0]
    a = l * (l + 1) * (-(c * vm / xm).sum()) / (2 * hh * hh)
    b = -(e + 1 / (8 * hh * hh)) * (vm @ c)
    P, _, P2 = basis(M, tp)
    res = (-c @ P2 + l * (l + 1) / tp ** 2 * (c @ P)) / (2 * hh * hh) - (Z / (hh * tp) + e) * (c @ P)
    assert np.allclose(res, np.exp(-tp / 2) * eval_laguerre(M, tp) * (a / tp + b), atol=1e-10)
    phi = c @ basis(M, tg, False)[0]
    lg = eval_laguerre(M, tg) * np.exp(-tg / 2)
    psi = tg ** (l + 1) * np.exp(-Z * hh / (l + 1) * tg)
    assert abs(wg @ (phi * lg) - vm @ c) < 1e-11
    lhs = (-Z * Z / (2 * (l + 1) ** 2) - e) * (wg @ (psi * phi))
    rhs = a * (wg @ (psi * lg / tg)) + b * (wg @ (psi * lg))
    assert abs(lhs / rhs - 1) < 1e-6
# Laplace transform of L_M by 30-digit quadrature (tail beyond x = 200 is below 1e-45)
for M in (3, 6):
    for s in (mp.mpf('0.7'), mp.mpf('1.6')):
        val = mp.quad(lambda t: mp.laguerre(M, 0, t) * mp.exp(-s * t), [0, 5, 15, 40, 90, 200])
        assert abs(val - (s - 1) ** M / s ** (M + 1)) < 1e-20
# three-term recurrence with the two closures, and the exact 1s coefficients
k = Z * h; q = (k - 0.5) / (k + 0.5)
A = np.diag(1 - 2 * Z * h / np.arange(1, N + 1))
K = 2 * np.eye(N) - np.eye(N, k=1) - np.eye(N, k=-1)
KN = K.copy(); KN[-1, -1] = 1
assert np.allclose((eigvalsh(A, KN) - 0.25) / (2 * h * h), eigvalsh(h_mesh(N, h, 0)), rtol=1e-9, atol=1e-10)
assert np.allclose((eigvalsh(A, K) - 0.25) / (2 * h * h), e_var(h, 0), rtol=1e-9, atol=1e-10)
ser = sum((1 - q) ** 2 * q ** n * eval_genlaguerre(n, 1, tp) for n in range(60))
assert np.allclose(ser * np.exp(-tp / 2), np.exp(-k * tp), atol=1e-12)

mp.mp.dps = 80
def mesh_error_mp(M, hh, l, n):        # mesh eigenvalue minus E_n, inverse iteration
    hh, xs = mp.mpf(hh), []
    for x0 in roots_laguerre(M)[0]:
        t = mp.mpf(float(x0))
        for _ in range(4):
            p0, p1 = mp.mpf(1), 1 - t
            for m in range(1, M):
                p0, p1 = p1, ((2 * m + 1 - t) * p1 - m * p0) / (m + 1)
            t -= p1 * t / (M * (p1 - p0))
        xs.append(t)
    B = mp.matrix(M, M)
    for i in range(M):
        for j in range(M):
            if i == j:
                t = xs[i]
                B[i, i] = ((4 + (4 * M + 2) * t - t * t) / 12 + l * (l + 1)) / (2 * hh * hh * t * t) \
                    - Z / (hh * t) + mp.mpf(Z) ** 2 / (2 * n * n)
            else:
                B[i, j] = (-1) ** (i + j) * (xs[i] + xs[j]) / (
                    mp.sqrt(xs[i] * xs[j]) * (xs[i] - xs[j]) ** 2 * 2 * hh * hh)
    y = mp.matrix([1] * M)
    for _ in range(2 if M <= 12 else 1):
        y = mp.lu_solve(B, y); y = y / mp.norm(y)
    return (y.T * B * y)[0]

def rec_error_1s(M, hh, neumann):      # 1s error from the recurrence
    hh = mp.mpf(hh)
    def closure(eps):
        d0, d1 = mp.mpf(0), mp.mpf(1)
        for m in range(M):
            d0, d1 = d1, (2 + (1 - 2 * Z * hh / (m + 1)) / eps) * d1 - d0
        return d1 - d0 if neumann else d1
    e0 = (Z * hh) ** 2 - mp.mpf(1) / 4; eps = e0
    for _ in range(5):
        eps -= closure(eps) / mp.diff(closure, eps)
    return -(eps - e0) / (2 * hh * hh)

C = 4 * k ** 4 * (1 - q) ** 4 / h ** 2
asym_mesh = lambda M: -C * M * M * q ** (2 * M - 1)
asym_var = lambda M: C * M * (M + 1) * q ** (2 * M)
assert abs(mesh_error_mp(20, h, 0, 1) / rec_error_1s(20, h, True) - 1) < 1e-10
rat = {}
for M in (10, 20, 40):
    rat[M] = (float(rec_error_1s(M, h, True)) / asym_mesh(M), float(rec_error_1s(M, h, False)) / asym_var(M))
    assert abs(rat[M][0] - 1) < 1 / M and abs(rat[M][1] - 1) < 1 / M
assert rec_error_1s(10, 0.3, True) > rec_error_1s(10, 0.3, False) > 0   # q < 0
hp = 0.2 / A0; qp = (hp / 2 - 0.5) / (hp / 2 + 0.5)
step2p = float(mesh_error_mp(25, hp, 1, 2) / mesh_error_mp(24, hp, 1, 2))
assert abs(step2p / (qp ** 2 * (25 / 24) ** 4) - 1) < 0.08

def alpha2_error(M):                   # exact kinetic matrix, Gauss potential
    n = np.arange(M); nm = np.sqrt((n + 1.0) * (n + 2.0))[:, None]
    t, w = roots_laguerre(M + 2)
    L = np.array([eval_genlaguerre(m, 2, t) for m in n]) / nm
    dL = np.array([-eval_genlaguerre(m - 1, 3, t) if m else 0 * t for m in n]) / nm
    D = L + t * dL - t * L / 2
    t2, w2 = roots_genlaguerre(M, 2)
    G = np.array([eval_genlaguerre(m, 2, t2) for m in n]) / nm
    Vg, Vx = (G * w2 / t2) @ G.T, (L * w * t) @ L.T
    assert np.allclose(Vx - Vg, 2 / ((M + 1) * (M + 2)) * (nm @ nm.T) / 4, atol=1e-9)
    return eigvalsh((D * w) @ D.T / (2 * h * h) - Z * Vg / h)[0] + Z * Z / 2
first = lambda M: 8 * Z ** 4 * h * h / ((M + 1) * (M + 2))
a2 = {M: alpha2_error(M) for M in (10, 20, 40)}
assert a2[20] / first(20) < a2[40] / first(40) and 0.8 < a2[40] / first(40) < 1.0

delta = 0.4 * A0
r30 = h * mesh(30)[0]
eh = eigvalsh(kinetic_gauss(30) / (2 * h * h) - np.diag(Z * delta / np.expm1(delta * r30)))[0]
assert abs(eh + (Z - delta / 2) ** 2 / 2) < 1e-9

print(f"hartree = {EH:.6f} eV; bohr = {A0:.6f} angstrom")
print(f"Z = {Z:.0f}; h = {h*A0:.3f} angstrom = {h:.6f} bohr")
print(f"1/(2h^2) = {EH/(2*h*h):.6f} eV; 1/(8h^2) = {EH/(8*h*h):.6f} eV; Z/h = {EH*Z/h:.6f} eV")
x2, T2, H2 = mesh(2)[0], kinetic_gauss(2), h_mesh(2, h, 0) * EH
print(f"N=2: x1, x2 = {x2[0]:.6f}, {x2[1]:.6f}")
print(f"N=2: TG11, TG12, TG22 = {T2[0,0]:.6f}, {T2[0,1]:.6f}, {T2[1,1]:.6f}")
print(f"N=2, l=0: H11, H12, H22 = {H2[0,0]:.5f}, {H2[0,1]:.5f}, {H2[1,1]:.5f} eV")
print("N=2, l=0: eigenvalues = %.5f, %.5f eV" % tuple(eigvalsh(H2)))
H = h_mesh(N, h, 0)
print(f"N=10: x1 = {x[0]:.6f}, x2 = {x[1]:.6f}, x10 = {x[-1]:.6f}, lam1 = {lam[0]:.6f}")
print(f"N=10: r1 = {x[0]*h*A0:.6f}, r10 = {x[-1]*h*A0:.4f} angstrom")
print(f"N=10: TG11 = {TG[0,0]:.6f}, TG12 = {TG[0,1]:.6f}, exact T11 = {T[0,0]:.6f}")
print(f"N=10: exact S11 = {S[0,0]:.6f}, S12 = {S[0,1]:.6f}, |v|^2 = {v@v:.6f}")
print(f"N=10, l=0: H11 = {H[0,0]*EH:.4f} eV, H12 = {H[0,1]*EH:.4f} eV")
print("N=10: max deviation 1/x, 1/x^2, S, T identities = %.0e %.0e %.0e %.0e" % tuple(devs))
for n in (1, 2, 3):
    kn = Z * h / n
    print(f"n={n}: kappa = {kn:.6f}, q = {(kn-.5)/(kn+.5):.6f}, exact E = {-Z*Z/(2*n*n)*EH:.8f} eV")
    for l in range(n):
        e = eigvalsh(h_mesh(N, h, l))[n - l - 1]
        err = float(mesh_error_mp(N, h, l, n))
        assert abs(e + Z * Z / (2 * n * n) - err) < 1e-11 and abs(err) < 1e-5
        print(f"N=10 {n}{'spd'[l]}: E mesh = {e*EH:.8f} eV, error = {err*EH:.3e} eV")
c = eigh(H)[1][:, 0]; c = c * np.sign(c[0])
print(f"1s N=10: v.c = {v@c:.4e}; C = {C*EH:.5f} eV")
for M in (10, 20, 40):
    print(f"1s N={M}: mesh error {asym_mesh(M)*rat[M][0]*EH:.4e} eV, asymptotic {asym_mesh(M)*EH:.4e} eV")
    print(f"1s N={M}: variational error {asym_var(M)*rat[M][1]*EH:.4e} eV, asymptotic {asym_var(M)*EH:.4e} eV")
    print(f"1s N={M}: alpha=2 mesh error {a2[M]*EH:.5f} eV, first order {first(M)*EH:.5f} eV")
print(f"2p, h = {hp*A0:.2f} angstrom: q = {qp:.6f}, q^2 = {qp**2:.6f}, error(25)/error(24) = {step2p:.6f}")
print(f"2p: q^2 (25/24)^4 = {qp**2*(25/24)**4:.6f}")
inv_r = np.sum(c * c / (h * x))
u, u_ex = c / np.sqrt(h * lam), 2 * Z ** 1.5 * h * x * np.exp(-Z * h * x)
assert abs(inv_r - Z) < 1e-5 and abs(u - u_ex).max() < 1e-3
print(f"1s N=10: <1/r> = {inv_r/A0:.7f} 1/angstrom, exact {Z/A0:.7f} 1/angstrom")
print(f"1s N=10: c1 = {c[0]:.6f}, u(r1) = {u[0]/A0**.5:.6f}, exact {u_ex[0]/A0**.5:.6f} angstrom^-1/2")
print(f"Hulthen delta = {delta/A0:.2f} 1/angstrom = {delta:.6f} 1/bohr, N=30")
print(f"Hulthen 1s: mesh {eh*EH:.8f} eV, exact {-(Z-delta/2)**2/2*EH:.8f} eV")
print("done: every assertion held")
```

Printed output:

```
hartree = 27.211386 eV; bohr = 0.529177 angstrom
Z = 1; h = 0.500 angstrom = 0.944863 bohr
1/(2h^2) = 15.239928 eV; 1/(8h^2) = 3.809982 eV; Z/h = 28.799291 eV
N=2: x1, x2 = 0.585786, 3.414214
N=2: TG11, TG12, TG22 = 2.310660, -0.353553, 0.189340
N=2, l=0: H11, H12, H22 = -13.94917, -5.38813, -5.54959 eV
N=2, l=0: eigenvalues = -16.58094, -2.91782 eV
N=10: x1 = 0.137793, x2 = 0.729455, x10 = 29.920697, lam1 = 0.354010
N=10: r1 = 0.068897, r10 = 14.9603 angstrom
N=10: TG11 = 42.872833, TG12 = -7.814188, exact T11 = 41.058524
N=10: exact S11 = 8.257238, S12 = -3.154181, |v|^2 = 10.000000
N=10, l=0: H11 = 444.3756 eV, H12 = -119.0877 eV
N=10: max deviation 1/x, 1/x^2, S, T identities = 1e-11 6e-10 1e-12 5e-10
n=1: kappa = 0.944863, q = 0.307893, exact E = -13.60569312 eV
N=10 1s: E mesh = -13.60569354 eV, error = -4.172e-07 eV
n=2: kappa = 0.472432, q = -0.028350, exact E = -3.40142328 eV
N=10 2s: E mesh = -3.40142328 eV, error = 6.768e-23 eV
N=10 2p: E mesh = -3.40142328 eV, error = 2.286e-23 eV
n=3: kappa = 0.314954, q = -0.227063, exact E = -1.51174368 eV
N=10 3s: E mesh = -1.51173769 eV, error = 5.988e-06 eV
N=10 3p: E mesh = -1.51174029 eV, error = 3.387e-06 eV
N=10 3d: E mesh = -1.51174282 eV, error = 8.645e-07 eV
1s N=10: v.c = -2.9439e-04; C = 22.29675 eV
1s N=10: mesh error -4.1724e-07 eV, asymptotic -4.2446e-07 eV
1s N=10: variational error 1.4035e-07 eV, asymptotic 1.4376e-07 eV
1s N=10: alpha=2 mesh error 1.00982 eV, first order 1.47233 eV
1s N=20: mesh error -9.8558e-17 eV, asymptotic -9.9515e-17 eV
1s N=20: variational error 3.1815e-17 eV, asymptotic 3.2172e-17 eV
1s N=20: alpha=2 mesh error 0.34371 eV, first order 0.42067 eV
1s N=40: mesh error -1.3606e-36 eV, asymptotic -1.3675e-36 eV
1s N=40: variational error 4.2925e-37 eV, asymptotic 4.3158e-37 eV
1s N=40: alpha=2 mesh error 0.10196 eV, first order 0.11286 eV
2p, h = 0.20 angstrom: q = -0.451437, q^2 = 0.203795, error(25)/error(24) = 0.240810
2p: q^2 (25/24)^4 = 0.239943
1s N=10: <1/r> = 1.8897270 1/angstrom, exact 1.8897261 1/angstrom
1s N=10: c1 = 0.132215, u(r1) = 0.314258, exact 0.314256 angstrom^-1/2
Hulthen delta = 0.40 1/angstrom = 0.211671 1/bohr, N=30
Hulthen 1s: mesh -10.87816331 eV, exact -10.87816331 eV
done: every assertion held
```
